# Electron density at a point donor in silicon, before and after smoothing

## Problem

A particle simulation of a silicon channel resolves individual donors. One donor, a fixed point charge $+e$, sits at the origin. Its potential acts on electrons that are in equilibrium at temperature $T$ and obey Boltzmann statistics.

(a) Does the classical density integral, taken over a ball around the donor, have a finite value?

(b) The potential is replaced by its average over a Gaussian with a standard deviation of 1 nm along each Cartesian axis. How deep is the resulting well at the donor, and is the density integral then finite?

Take $T=300$ K, relative permittivity $\epsilon_r=11.7$, reference density $n_0=10^{17}\ \mathrm{cm^{-3}}=10^{-4}\ \mathrm{nm^{-3}}$ and ball radius $R=5$ nm. The permittivity and density are rough typical values for a doped silicon channel.

**Conventions.** The potential energy of an electron is

$$U(r)=-\frac{C}{r},\qquad C=\frac{e^2}{4\pi\epsilon_0\epsilon_r}=\frac{1.43996}{11.7}\ \mathrm{eV\,nm}=0.12307\ \mathrm{eV\,nm}.$$

It vanishes far from the donor, where the density is $n_0$. The potential is prescribed: the electrons do not alter it. In classical statistics the momentum integral gives the same factor at every point, so position enters through the potential energy alone:

$$n(r)=n_0e^{-U(r)/kT}=n_0e^{l/r},\qquad l=\frac{C}{kT}=\frac{123.07\ \mathrm{meV}}{25.852\ \mathrm{meV}}\ \mathrm{nm}=4.761\ \mathrm{nm}.$$

At $r=l$ the attraction equals $kT$. The ball is finite because even a uniform gas holds infinitely many electrons in unbounded space, which has nothing to do with the donor.

## First estimate by scaling

A region of size $\delta$ around the donor has a volume of order $\delta^3$ and a density of order $n_0e^{l/\delta}$, so it holds about

$$N_{\rm est}(\delta)=n_0\,\delta^3e^{l/\delta}$$

electrons. As $\delta\to0$ the exponential outgrows any power of $\delta$, which suggests a divergence.

The competition also shows where trouble begins. The count per unit radius is proportional to $r^2e^{l/r}$, whose logarithm has the derivative $2/r-l/r^2$. This vanishes at $r=l/2=2.4$ nm. Inside that radius, the density rises faster than the shell area shrinks.

For the smoothed well, the one new length is $\sigma=1$ nm. Replacing $r$ by $\sigma$ in the Coulomb energy gives a depth of order

$$\frac{C}{\sigma}=123\ \mathrm{meV}.$$

Scaling cannot supply the numerical factor. That factor matters, because the depth enters the density through an exponential.

## Exact solution

### The classical integral diverges

Exclude a core of radius $\delta$ and define

$$N(\delta)=4\pi n_0\int_\delta^R r^2e^{l/r}\,dr .$$

For $x>0$ every term in the series for $e^x$ is positive, so $e^x\ge x^4/24$. With $x=l/r$,

$$r^2e^{l/r}\ge r^2\,\frac{l^4}{24r^4}=\frac{l^4}{24r^2}.$$

Integrating $1/r^2$ from $\delta$ to $R$ gives $1/\delta-1/R$, and therefore

$$N(\delta)\ge\frac{4\pi n_0l^4}{24}\left(\frac1\delta-\frac1R\right)=\frac{\pi n_0l^4}{6}\left(\frac1\delta-\frac1R\right).$$

The right side grows without limit as $\delta\to0$. The integral diverges for every $n_0>0$, $R>0$ and finite temperature.

This bound proves the divergence but greatly understates its speed. To find the speed, put $t=l/r$. Then $r=l/t$, $dr=-l\,dt/t^2$, and $r^2dr=-l^3t^{-4}dt$. The minus sign reverses the limits:

$$\int_\delta^R r^2e^{l/r}dr=l^3\int_{l/R}^{X}\frac{e^t}{t^4}\,dt,\qquad X=\frac l\delta .$$

Two integrations by parts give

$$\int\frac{e^t}{t^4}dt=\frac{e^t}{t^4}+\frac{4e^t}{t^5}+20\int\frac{e^t}{t^6}dt .$$

The terms at the lower limit stay fixed as $X$ grows. By l'Hôpital's rule, the ratio of the last integral to $e^X/X^6$ tends to one. Since $l^3/X^4=\delta^4/l$,

$$N(\delta)=4\pi n_0\frac{\delta^4}{l}e^{l/\delta}\left[1+\frac{4\delta}{l}+O\!\left(\frac{\delta^2}{l^2}\right)\right].$$

At $\delta=0.02$ nm, direct quadrature divided by the leading term gives 1.01717, while $1+4\delta/l=1.01680$. The difference, 0.00037, agrees with the next term, $20\delta^2/l^2=0.00035$, to within the rounding of the two quoted values and the term after it, $120\delta^3/l^3=0.00001$.

The counts for the example are as follows.

| Cut-off $\delta$ (nm) | Electrons between $\delta$ and $R$ |
|---:|---:|
| 1.00 | 0.264 |
| 0.50 | 0.668 |
| 0.25 | 249 |
| 0.10 | $1.37\times10^{13}$ |

Halving the cut-off from 0.5 to 0.25 nm turns less than one electron into hundreds. A single donor cannot hold hundreds of electrons: their mutual repulsion, absent here, would have changed the potential long before. The large entries measure the failure of the model and are not predictions of charge.

### Two changes that do not play the same role

**Linear screening.** Suppose that mobile carriers change the energy to $-Ce^{-r/L}/r$, where $L$ is the Debye length. Since $e^{-y}\ge1-y$,

$$\frac{l}{r}e^{-r/L}\ge\frac lr-\frac lL .$$

The density is then at least $e^{-l/L}$ times the unscreened one, and its integral still diverges. Here

$$L=\sqrt{\frac{\epsilon_0\epsilon_rkT}{e^2n_0}}=12.93\ \mathrm{nm},\qquad e^{-l/L}=0.6920 .$$

With a cut-off of 0.02 nm, the ratio of the screened to the bare integral is 0.6922, just above the bound. Linear screening weakens the potential at long range but leaves the point singularity in place. This argument does not cover a self-consistent calculation, in which the electrons' own charge enters Poisson's equation.

**Fermi-Dirac statistics.** Let $N_c$ be the effective density of states of the band. With energies in units of $kT$ and $\eta$ the chemical potential measured from the band edge far away, the local density is

$$n=N_c\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt w\,dw}{1+e^{w-x}},\qquad x=\eta+\frac lr .$$

Close to the donor $x$ is large, and the occupation is nearly one for $w<x$ and nearly zero above. The integral becomes $\tfrac23x^{3/2}$, so that

$$n\simeq\frac{4N_c}{3\sqrt\pi}\left(\frac lr\right)^{3/2}.$$

The density still diverges at the point, but $r^2n\propto r^{1/2}$ is integrable. From 0.005 nm to $R$ the count is 0.742. The omitted core adds, by the law above, about 0.0006. The infinite count thus rests on the point attraction together with Boltzmann statistics applied to a classical local density. The Fermi-Dirac count is finite but still rests on a local density, which assumes that the potential varies little over an electron wavelength. That assumption fails near the donor.

### The smoothed potential

Define the normalized Gaussian and the smoothed energy by

$$G(s)=\frac{e^{-s^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}},\qquad U_s(\mathbf r)=\int U(r')\,G(|\mathbf r-\mathbf r'|)\,d^3r' .$$

The Coulomb energy depends linearly on the source charge, so $U_s$ is the energy of an electron near a charge cloud $eG$. The fraction of that charge within radius $r$ is

$$q(r)=4\pi\int_0^rs^2G(s)\,ds=\sqrt{\frac2\pi}\,\frac1{\sigma^3}\int_0^rs^2e^{-s^2/2\sigma^2}ds,$$

because $4\pi/(2\pi)^{3/2}=\sqrt{2/\pi}$. Integration by parts, with $s\,e^{-s^2/2\sigma^2}$ as the derivative of $-\sigma^2e^{-s^2/2\sigma^2}$, gives

$$\int_0^rs^2e^{-s^2/2\sigma^2}ds=-\sigma^2re^{-r^2/2\sigma^2}+\sigma^3\sqrt{\frac\pi2}\,\mathrm{erf}\!\left(\frac r{\sqrt2\sigma}\right).$$

Hence

$$q(r)=\mathrm{erf}\!\left(\frac r{\sqrt2\sigma}\right)-\sqrt{\frac2\pi}\,\frac r\sigma e^{-r^2/2\sigma^2}.$$

By Gauss's law the enclosed charge fixes the slope, $dU_s/dr=Cq(r)/r^2$. The function that has this slope and vanishes at infinity is

$$U_s(r)=-\frac Cr\,\mathrm{erf}\!\left(\frac r{\sqrt2\sigma}\right).$$

To confirm it, differentiate. The factor $1/r$ contributes $C\,\mathrm{erf}/r^2$. The error function contributes $-(C/r)\sqrt{2/\pi}\,e^{-r^2/2\sigma^2}/\sigma$. Their sum is $Cq/r^2$.

Near the centre, $\mathrm{erf}(z)=(2/\sqrt\pi)(z-z^3/3+\dots)$ with $z=r/(\sqrt2\sigma)$, so

$$U_s(r)=-\sqrt{\frac2\pi}\,\frac C\sigma\left(1-\frac{r^2}{6\sigma^2}+\dots\right).$$

The central depth is therefore

$$D=|U_s(0)|=\sqrt{\frac2\pi}\,\frac C\sigma=0.7979\times\frac{123.07\ \mathrm{meV\,nm}}{1\ \mathrm{nm}}=98.2\ \mathrm{meV}=3.80\,kT .$$

Averaging $C/r$ over one million random points drawn from the Gaussian gives $98.24\pm0.07$ meV, where the uncertainty is one standard error.

Smoothing acts mainly within a few $\sigma$. At 1 nm it changes the energy from $-123.1$ to $-84.0$ meV; at 3 nm it changes it from $-41.0$ to $-40.9$ meV.

### The smoothed count is finite

Since $q(r)>0$ for $r>0$, the energy rises steadily outward and the density is greatest at the centre. There $n/n_0=e^{3.798}=44.6$. With the uniform count $4\pi R^3n_0/3=0.0524$,

$$N_s\le0.0524\times44.6=2.34 .$$

This bound shows that the count is finite. Quadrature gives its value, $N_s=0.242$.

Finite does not mean insensitive to $\sigma$. Because $\ln[n(0)/n_0]=\sqrt{2/\pi}\,l/\sigma$, a 1% reduction of $\sigma$ raises the central density by about 3.9%. In the limit $\sigma\to0$ the divergence returns. For $r\le\sigma$ the energy is at least as deep as $|U_s(\sigma)|=0.683\,C/\sigma$, so

$$N_s\ge\frac{4\pi}{3}\sigma^3n_0e^{0.683\,l/\sigma}\to\infty .$$

In the opposite limit, $\sigma\gg l$, the exponent is small and the central density approaches $n_0$.

## Comparison of the estimate with the solution

For the cut-off integral, scaling finds the right exponential but the wrong prefactor. The exponent $l/r$ falls by one over a distance $\delta^2/l$, much less than $\delta$ when $\delta\ll l$. The electrons therefore crowd into a shell of volume $4\pi\delta^2\times\delta^2/l$, not into a volume $\delta^3$. At $\delta=0.1$ nm, $N_{\rm est}=4.7\times10^{13}$, about 3.5 times the computed $1.37\times10^{13}$. Multiplying the estimate by $4\pi\delta/l=0.264$ and by $1+4\delta/l=1.084$ gives $1.36\times10^{13}$, within 1% of the quadrature.

For the well, the estimate of 123 meV is 25% above the exact 98.2 meV. The missing factor $\sqrt{2/\pi}$ is the Gaussian average of $\sigma/r$. In the density this modest error is exponentiated: $e^{4.76}=117$ replaces 44.6, a factor of 2.6 too large.

The definition of the width matters in the same way. If "1 nm" meant $a$ in a Gaussian $e^{-r^2/a^2}$, then $\sigma=a/\sqrt2$ and the depth would be 138.9 meV.

## Why one nanometre is a reasonable length

A quantum particle in equilibrium can be described by closed paths $x(u)$, $0\le u\le1$, in imaginary time. For a free particle of mass $m$, the weight of a path along one axis is

$$\exp\left[-\frac{mkT}{2\hbar^2}\int_0^1\left(\frac{dx}{du}\right)^2du\right].$$

Write $x=x_c+\sum_{j\ge1}[a_j\cos2\pi ju+b_j\sin2\pi ju]$, where $x_c$ is the mean position. The integral becomes $\sum_j(2\pi j)^2(a_j^2+b_j^2)/2$. Each coefficient is then Gaussian, with variance $2\hbar^2/[mkT(2\pi j)^2]$. At any $u$, $\cos^2+\sin^2=1$, so the variance about $x_c$ is

$$\sigma_T^2=\frac{\hbar^2}{2\pi^2mkT}\sum_{j\ge1}\frac1{j^2}=\frac{\hbar^2}{12mkT},$$

using $\sum1/j^2=\pi^2/6$. A ring of 64 discrete points gives 0.08331 in place of $1/12=0.08333$.

With rough silicon masses of $0.916\,m_0$ along a valley axis and $0.190\,m_0$ across it, the conductivity mass is $3/(1/0.916+2/0.190)=0.258$ in units of $m_0$. This gives $\sigma_T=0.975$ nm at 300 K, close to the prescribed 1 nm.

This argument sets a scale; it does not make the smoothed model exact. It replaces the average of an exponential over paths by the exponential of an average, and it describes the density of path centres $x_c$, not of electron positions. For a size comparison, consider a quantum electron of isotropic mass $0.258\,m_0$ in the unsmoothed Coulomb field. Summing its bound and continuum states with Boltzmann weights gives a density at the donor of $48.4\,n_0$. It is finite and of the same size as $44.6\,n_0$. The two numbers are different quantities, so their closeness does not measure the accuracy of the smoothing.

## The model beside a real silicon channel

A real donor level must not be read off the well depth. Shallow donors in silicon bind an electron by roughly 45 meV, whereas 98 meV is the bottom of a potential, with no kinetic energy included. The chosen density and temperature are ordinary for silicon, but real devices break several assumptions. Of the corrections to the 300 K depth sized here, linear carrier screening is the largest when $\sigma$ is held at 1 nm: it reduces the depth to 89.2 meV, or by 9%. This is only a size estimate, because the linear form assumes energies small compared with $kT$, while the well is $3.8\,kT$ deep. To first order the linear reduction is $C/L=9.5$ meV, close to the computed 9.0 meV. Solving Poisson's equation with Boltzmann electrons and a uniform neutralizing background, without linearizing, gives a depth of 85.3 meV, a reduction of 13%. Both screened values treat the carriers as a smooth charge, although a sphere of radius $L$ holds only about 0.9 electrons on average, so they indicate the size of the effect and no more. A dielectric response that weakens at short distance adds 2.2 meV in a simple model; the value depends on the model, and only its order of magnitude should be trusted. The response is modelled by $\epsilon(q)=1+(\epsilon_r-1)/[1+(\epsilon_r-1)q^2/k_{\rm TF}^2]$, where $q$ is the wave number and $k_{\rm TF}$ the Thomas-Fermi wave number of the valence electrons. This equals $\epsilon_r$ at long wavelength and approaches the Thomas-Fermi form $1+k_{\rm TF}^2/q^2$ at short wavelength. For a donor 5 nm from a thick oxide of permittivity 3.9, the donor's image lowers the electron energy at the donor by 6.2 meV and the electron's own image raises it by 3.1 meV. Central-cell forces and coupling between valleys are left out.

Mass anisotropy changes the smoothing itself. Within one valley the thermal lengths are 0.518 nm along the axis and 1.137 nm across it. The depth is then 106.5 meV, against 100.7 meV for the isotropic thermal length of 0.975 nm.

Degeneracy is modest here. With $N_c=2.74\times10^{19}\ \mathrm{cm^{-3}}$, the central Boltzmann density is $0.163N_c$, and Fermi-Dirac statistics in the same well lower it by 5%. At $n_0=10^{18}\ \mathrm{cm^{-3}}$, with the depth held fixed, the Boltzmann value would be $1.6N_c$, nearly one and a half times the Fermi-Dirac density in the same well.

Cooling to 77 K, with masses and permittivity held fixed, lengthens $\sigma_T$ to 1.93 nm and reduces the depth to 51.0 meV. The depth relative to $kT$ nevertheless rises to 7.7, because $D\propto1/\sigma_T\propto T^{1/2}$ and hence $D/kT\propto T^{-1/2}$. If $\sigma$ were instead kept at 1 nm, the ratio would be $3.80\times300/77=14.8$. A smoothing length chosen for room temperature should therefore not be carried unchanged to low temperature when it is meant to represent thermal quantum spread.

Boltzmann statistics also fail in the cold well. With $n_0$ still $10^{17}\ \mathrm{cm^{-3}}$, the Boltzmann density at the centre of the 51.0 meV well would be about 61 times the value of $N_c$ at 77 K. Fermi-Dirac statistics in the same well reduce it to about 11% of the Boltzmann value. The depths at 77 K therefore describe the potential only and should not be put into the Boltzmann density formula.

The numerical output below lists the inputs and most of the computed values.

## Computed results

```
Relative permittivity of Si (rough): 11.7
Temperature: 300 K; kT = 25.852 meV
Reference density n0: 1.0e+17 cm^-3
Smoothing sigma: 1.00 nm; ball radius R: 5.0 nm
e^2/(4 pi eps0): 1.43996 eV nm
C in silicon: 0.12307 eV nm
Length l = C/kT: 4.7607 nm
Boltzmann count, cut-off 1.00 nm: 0.2639 electrons
Boltzmann count, cut-off 0.50 nm: 0.6684 electrons
Boltzmann count, cut-off 0.25 nm: 248.9 electrons
Boltzmann count, cut-off 0.10 nm: 1.368e+13 electrons
Integral / leading growth law at 0.02 nm: 1.01717
Same with first correction, 1 + 4 delta/l: 1.01680
Debye length: 12.929 nm
Screened/bare integral at 0.02 nm: 0.69216
Lower bound exp(-l/Debye length): 0.69196
Fermi-Dirac count, 0.005 nm to R: 0.7420 electrons
CENTRAL DEPTH: 98.20 meV = 3.798 kT
Depth by random sampling: 98.24 +- 0.07 meV
Smoothed energy at r = 1 nm: -84.02 meV
Bare energy at r = 1 nm: -123.07 meV
Smoothed energy at r = 3 nm: -40.91 meV
Bare energy at r = 3 nm: -41.02 meV
Central density ratio exp(depth/kT): 44.63
Smoothed Boltzmann count in ball: 0.2417 electrons
Uniform count in ball: 0.0524 electrons
Depth if exp(-r^2/a^2), a = 1 nm: 138.87 meV
Masses long., trans. (rough): 0.916, 0.190 m0
Conductivity mass: 0.2582 m0
Path variance from ring: 0.08331 hbar^2/(m kT)
Thermal sigma, conductivity mass: 0.975 nm
Thermal sigma, long. and trans.: 0.518, 1.137 nm
Depth, thermal isotropic sigma: 100.68 meV
Depth, thermal anisotropic sigma: 106.51 meV
At 77 K: thermal sigma 1.925 nm, depth 51.01 meV
At 77 K: that depth in kT: 7.69
Depth with Debye screening: 89.24 meV
Lattice constant (rough): 0.543 nm
Valence Thomas-Fermi wave number: 20.86 nm^-1
Depth change, short-range dielectric: +2.19 meV
Band density of states Nc: 2.738e+19 cm^-3
Central Boltzmann density / Nc: 0.1630
Central Fermi/Boltzmann density: 0.9470
Oxide permittivity, distance: 3.9, 5.0 nm
Electron energy from donor image: -6.15 meV
Electron energy from own image: +3.08 meV
Quantum Coulomb contact density / n0: 48.36
Path-average lower bound on it: 34.19
```
